# How does the diamagnetic term emerge from the Dirac equation in a finite basis?

**Question.** The Dirac Hamiltonian is linear in the vector potential, but its nonrelativistic limit contains the diamagnetic term $A^2/2$. If I expand the large and small components in finite basis sets and let $c\to\infty$, do I still get that term? How does restricted magnetic balance produce it, and what must a field-free, kinetically balanced basis satisfy to do the same? I would like to see restricted and unrestricted kinetic balance compared on a simple model of Pb²⁺.

---

**Answer.** In the limit, the kinetic operator becomes $\tfrac12(\boldsymbol\sigma\cdot\boldsymbol\pi)P(\boldsymbol\sigma\cdot\boldsymbol\pi)$, where $P$ projects onto the small-component space. Restricted magnetic balance chooses that space so that $P$ drops out. A field-free kinetically balanced space lets $P$ drop out of the terms of order zero and one in the field, but leaves it inside the diamagnetic term.

## 1. Premises and conventions

We use atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, with the SI form of the magnetic coupling. An electron of charge $-1$ then has the kinetic momentum $\boldsymbol\pi=\mathbf p+\mathbf A$, with $\mathbf p=-i\nabla$ and $\mathbf B=\nabla\times\mathbf A$. The speed of light $c$ is treated as a parameter.

The electrons are independent and move in static, real potentials $V$ and $\mathbf A$ that do not depend on $c$, with $\mathbf A$ smooth. With the rest energy subtracted and $\boldsymbol\sigma$ the Pauli matrices, the Dirac equation is

$$
\begin{pmatrix} V & c\,\boldsymbol\sigma\cdot\boldsymbol\pi\\ c\,\boldsymbol\sigma\cdot\boldsymbol\pi & V-2c^2\end{pmatrix}
\begin{pmatrix}\psi^L\\ \psi^S\end{pmatrix}
=E\begin{pmatrix}\psi^L\\ \psi^S\end{pmatrix}. \tag{1}
$$

The two components are expanded as

$$
\psi^L=\sum_{\mu=1}^{n}a_\mu\chi_\mu,\qquad \psi^S=\frac1{2c}\sum_{k=1}^{N}b_k\varphi_k . \tag{2}
$$

The $\chi_\mu$ are linearly independent two-component spinors that depend neither on $c$ nor on the field. The $\varphi_k$ are linearly independent spinors that do not depend on $c$ but may depend on the field. All are smooth and decay fast enough that the integrals below exist and integration by parts leaves no surface terms. The limit $c\to\infty$ is taken at fixed basis and fixed field.

We compare three choices of small-component space:

- **Restricted magnetic balance (RMB):** $\varphi_\mu=\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu$.
- **Restricted kinetic balance (RKB):** $\varphi_\mu=\boldsymbol\sigma\cdot\mathbf p\,\chi_\mu$.
- **Unrestricted kinetic balance (UKB):** for a large basis of scalar functions $g$ times spin functions, the $\varphi_k$ span all the derivatives $\partial_xg,\ \partial_yg,\ \partial_zg$, each with either spin. This space contains the RKB space.

## 2. The Pauli matrix to be recovered

The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$, so

$$
(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\pi^2+i\,\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi).
$$

The commutator $[\pi_i,\pi_j]=-i(\partial_iA_j-\partial_jA_i)$ gives $\boldsymbol\pi\times\boldsymbol\pi=-i\mathbf B$. Therefore

$$
\tfrac12(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\tfrac12\pi^2+\tfrac12\boldsymbol\sigma\cdot\mathbf B
=\tfrac12p^2+\tfrac12(\mathbf p\cdot\mathbf A+\mathbf A\cdot\mathbf p+\boldsymbol\sigma\cdot\mathbf B)+\tfrac12A^2 . \tag{3}
$$

Since $\boldsymbol\sigma\cdot\boldsymbol\pi$ is Hermitian, the matrix of this operator in the large basis is

$$
\mathsf T_{\mu\nu}=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu|\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\nu\rangle
=\mathsf T^{(0)}_{\mu\nu}+\mathsf T^{(1)}_{\mu\nu}+\mathsf T^{(2)}_{\mu\nu}, \tag{4}
$$

where the superscript counts powers of $\mathbf A$. Because $(\boldsymbol\sigma\cdot\mathbf A)^2=A^2$, the diamagnetic matrix can be written in two ways:

$$
\mathsf T^{(2)}_{\mu\nu}=\tfrac12\langle\chi_\mu|A^2|\chi_\nu\rangle=\tfrac12\langle\boldsymbol\sigma\cdot\mathbf A\,\chi_\mu|\boldsymbol\sigma\cdot\mathbf A\,\chi_\nu\rangle .
$$

With $\mathsf S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle$ and $\mathsf V_{\mu\nu}=\langle\chi_\mu|V|\chi_\nu\rangle$, the reference for the nonrelativistic limit is the Pauli equation in the same large basis,

$$
(\mathsf V+\mathsf T)\,a=E\,\mathsf S\,a . \tag{5}
$$

## 3. The limit for an arbitrary small basis

Define

$$
\Pi_{\mu k}=\langle\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu|\varphi_k\rangle,\qquad
\mathsf M_{kl}=\langle\varphi_k|\varphi_l\rangle,\qquad
\mathsf W_{kl}=\langle\varphi_k|V|\varphi_l\rangle .
$$

Insert (2) into (1), then project the upper row on $\chi_\mu$ and the lower row on $\varphi_k/2c$. The factor $1/2c$ cancels the $c$ in the off-diagonal blocks, and the term $-2c^2$ becomes $-\mathsf M/2$:

$$
\begin{pmatrix}\mathsf V&\tfrac12\Pi\\[2pt] \tfrac12\Pi^\dagger&\dfrac{\mathsf W}{4c^2}-\tfrac12\mathsf M\end{pmatrix}
\begin{pmatrix}a\\ b\end{pmatrix}
=E\begin{pmatrix}\mathsf S&0\\ 0&\dfrac{\mathsf M}{4c^2}\end{pmatrix}
\begin{pmatrix}a\\ b\end{pmatrix}. \tag{6}
$$

The secular determinant of (6) is a polynomial in $E$ and $1/c^2$. Linear independence makes $\mathsf M$ and $\mathsf S$ positive definite. At $1/c^2=0$ the lower row can therefore be solved, $b=\mathsf M^{-1}\Pi^\dagger a$, and the upper row becomes

$$
(\mathsf V+\mathsf T^{\rm eff})\,a=E\,\mathsf S\,a,\qquad \mathsf T^{\rm eff}=\tfrac12\Pi\,\mathsf M^{-1}\Pi^\dagger . \tag{7}
$$

By the Schur complement formula, the determinant at $1/c^2=0$ equals $\det(-\mathsf M/2)\det(\mathsf V+\mathsf T^{\rm eff}-E\mathsf S)$, a polynomial of degree $n$ in $E$. By Hurwitz's theorem on the continuity of zeros, $n$ eigenvalues of (6) tend to the eigenvalues of (7). These are the electronic levels.

The other $N$ eigenvalues form the negative-energy branch. In orthonormal bases the Dirac matrix divided by $c^2$ tends to $0$ on the large space and to $-2$ on the small space, so these eigenvalues satisfy $E/c^2\to-2$.

The orthogonal projector onto the small space and its complement are

$$
P=\sum_{k,l}|\varphi_k\rangle(\mathsf M^{-1})_{kl}\langle\varphi_l|,\qquad Q=1-P .
$$

Inserting the definition of $\Pi$ into (7) gives

$$
\mathsf T^{\rm eff}_{\mu\nu}=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu|P|\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\nu\rangle=\mathsf T_{\mu\nu}-\mathsf D_{\mu\nu},
$$

$$
\mathsf D_{\mu\nu}=\tfrac12\langle\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu|Q|\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\nu\rangle . \tag{8}
$$

Since $Q=Q^\dagger=Q^2$, any function $\psi=\sum_\mu a_\mu\chi_\mu$ has

$$
a^\dagger\mathsf D\,a=\tfrac12\|Q\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\psi\|^2\ge0 .
$$

Two consequences follow. By the min–max principle, each limiting level lies at or below the corresponding level of (5). And $\mathsf D$ vanishes if and only if every $\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu$ lies in the small space.

## 4. Restricted magnetic balance

RMB meets this condition by construction. With $\varphi_\mu=\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu$, equation (4) gives $\Pi=\mathsf M=2\mathsf T$, and (6) becomes

$$
\begin{pmatrix}\mathsf V&\mathsf T\\[2pt] \mathsf T&\dfrac{\mathsf W}{4c^2}-\mathsf T\end{pmatrix}
\begin{pmatrix}a\\ b\end{pmatrix}
=E\begin{pmatrix}\mathsf S&0\\ 0&\dfrac{\mathsf T}{2c^2}\end{pmatrix}
\begin{pmatrix}a\\ b\end{pmatrix}. \tag{9}
$$

The matrix of $A^2/2$ stands explicitly in (9) at every $c$, as a part of $\mathsf T$. For $c\to\infty$ the lower row reads $\mathsf T(a-b)=0$, so $b=a$, and the upper row is (5). Hence

$$
\boxed{\ \mathsf T^{\rm eff}_{\mu\nu}=\langle\chi_\mu|\tfrac12\pi^2+\tfrac12\boldsymbol\sigma\cdot\mathbf B|\chi_\nu\rangle\quad\text{(RMB)}\ } \tag{10}
$$

for every large basis and vector potential that satisfy the premises of section 1.

## 5. Field-free kinetic balance

Both RKB and UKB contain $\boldsymbol\sigma\cdot\mathbf p\,\chi_\mu$, so $Q\,\boldsymbol\sigma\cdot\mathbf p\,\chi_\mu=0$ and

$$
Q\,\boldsymbol\sigma\cdot\boldsymbol\pi\,\chi_\mu=Q\,\boldsymbol\sigma\cdot\mathbf A\,\chi_\mu .
$$

As $Q$ is independent of the field, $\mathsf D$ is purely quadratic in $\mathbf A$. Equation (8) becomes

$$
\boxed{\ \mathsf T^{\rm eff}_{\mu\nu}=\mathsf T^{(0)}_{\mu\nu}+\mathsf T^{(1)}_{\mu\nu}+\tfrac12\langle\boldsymbol\sigma\cdot\mathbf A\,\chi_\mu|P|\boldsymbol\sigma\cdot\mathbf A\,\chi_\nu\rangle\quad\text{(RKB, UKB)}\ } \tag{11}
$$

The kinetic energy and the orbital and spin Zeeman terms are recovered in full. The diamagnetic matrix is recovered if and only if every $\boldsymbol\sigma\cdot\mathbf A\,\chi_\mu$ lies in the small space. For RKB, this space is the span of the $\boldsymbol\sigma\cdot\mathbf p\,\chi_\nu$.

For a single level the condition is weaker. Let $\mathbf A$ be proportional to a field strength $B$. Let $\psi_0$ be a normalized zero-field solution of (5), nondegenerate within a symmetry block that is conserved in the field. The problems (5) and (7) differ by $-\mathsf D$, which is of order $B^2$, so perturbation theory gives

$$
E^{\rm eff}-E^{\rm Pauli}=-\tfrac12\|Q\,\boldsymbol\sigma\cdot\mathbf A\,\psi_0\|^2+O(B^3). \tag{12}
$$

The second-order energy is thus recovered if and only if $\boldsymbol\sigma\cdot\mathbf A\,\psi_0$ lies in the small space. Otherwise the magnetizability $\xi=-\partial^2E/\partial B^2|_{B=0}$ is too positive. We define the recovered fraction of the diamagnetic energy as

$$
f=\frac{\|P\,\boldsymbol\sigma\cdot\mathbf A\,\psi_0\|^2}{\|\boldsymbol\sigma\cdot\mathbf A\,\psi_0\|^2}. \tag{13}
$$

By (10), RMB gives the full diamagnetic energy, so it is assigned $f=1$.

## 6. An s level in a uniform field

Take a central potential, $\mathbf A=\tfrac12B(-y,x,0)$, and complete shells of basis functions centered at the origin, so that $J_z$ is conserved. The s functions are Gaussians $g_j=e^{-\zeta_jr^2}$ with either spin, and $\psi_0=R(r)\!\uparrow$ with $R=\sum_ja_jg_j$.

The linear term of (3) is now $\tfrac12B(L_z+\sigma_z)$. It has $\psi_0$ as an eigenfunction, so it couples $\psi_0$ to no other level and contributes nothing in second order. The spherical average of $A^2=\tfrac14B^2(x^2+y^2)$ is $B^2r^2/6$.

A half-turn about the $x$ axis reverses both spin and field, so the two spin states $\eta=\pm1$ share the same $f$. Their limiting energies and the magnetizability of the pair are

$$
E_\eta=E_0+\tfrac12\eta B+\tfrac1{12}fB^2\langle r^2\rangle+O(B^3),\qquad
\xi_{\rm pair}=-\tfrac13f\langle r^2\rangle . \tag{14}
$$

### RKB with s functions

Introduce the spinors

$$
u=\begin{pmatrix}z\\ x+iy\end{pmatrix},\qquad
u'=\begin{pmatrix}x-iy\\ -z\end{pmatrix},\qquad
w=\begin{pmatrix}2z\\ -(x+iy)\end{pmatrix}.
$$

Up to normalization and a factor $r$, $u$ and $u'$ are the two $p_{1/2}$ spinor harmonics, and $w$ is the $p_{3/2}$ harmonic with $m_j=\tfrac12$. Since $\mathbf p\,g_j=2i\zeta_j\mathbf r\,g_j$, the RKB functions are

$$
\boldsymbol\sigma\cdot\mathbf p\;g_j\!\uparrow\;=2i\zeta_j\,g_j\,u,\qquad
\boldsymbol\sigma\cdot\mathbf p\;g_j\!\downarrow\;=2i\zeta_j\,g_j\,u' .
$$

The function to be represented is

$$
\boldsymbol\sigma\cdot\mathbf A\,\psi_0=\frac{iB}{2}R\begin{pmatrix}0\\ x+iy\end{pmatrix}
=\frac{iB}{3}R\,u-\frac{iB}{6}R\,w . \tag{15}
$$

Over a sphere, $x^2$, $y^2$ and $z^2$ each average to $r^2/3$ and mixed products average to zero. With a bar for this average,

$$
\overline{u^\dagger u}=r^2,\qquad \overline{w^\dagger w}=2r^2,\qquad \overline{u^\dagger w}=\overline{u'^\dagger w}=0 .
$$

The first term of (15) is a combination of the $g_ju$ and lies in the RKB space. The second is orthogonal to that whole space. Their squared norms are $B^2\langle r^2\rangle/9$ and $B^2\langle r^2\rangle/18$, so

$$
f_{\rm RKB}=\frac{1/9}{1/9+1/18}=\frac23 . \tag{16}
$$

This fraction does not depend on the number of s Gaussians or on their exponents. Enlarging the s set cannot restore the missing third, which has $p_{3/2}$ symmetry.

### RKB with d functions added

The operator $\boldsymbol\sigma\cdot\mathbf p$ conserves $j$ and $m_j$ and reverses parity. A $p_{3/2}$ small function must therefore come from a $d_{3/2}$ large function. For a $d_{3/2}$ Gaussian shell of exponent $\beta$, differentiating the member with $m_j=\tfrac12$ gives

$$
\boldsymbol\sigma\cdot\mathbf p\begin{pmatrix}2z^2-x^2-y^2\\ 3z(x+iy)\end{pmatrix}e^{-\beta r^2}
=-i\,(5-2\beta r^2)\,e^{-\beta r^2}\,w . \tag{17}
$$

Take one s Gaussian and one such shell, both of exponent $\zeta$. With the radial weight $r^4e^{-2\zeta r^2}$, the means of $r^2$ and $r^4$ are $5/(4\zeta)$ and $35/(16\zeta^2)$. The factor $5-2\zeta r^2$ then has mean $5/2$ and mean square $35/4$. The squared normalized overlap of (17) with $Rw$ is $(5/2)^2/(35/4)=5/7$, so

$$
f=\frac23+\frac13\cdot\frac57=\frac{19}{21}.
$$

Reaching $f=1$ with several shells of distinct exponents $\beta_k$ would require

$$
\sum_ja_je^{-\zeta_jr^2}=\sum_kd_k\,(5-2\beta_kr^2)\,e^{-\beta_kr^2}.
$$

The functions $e^{-\zeta r^2}$ and $r^2e^{-\zeta r^2}$ with distinct exponents are linearly independent. The $r^2$ terms force every $d_k$ to vanish, and then $R=0$. Hence no finite set of such shells gives $f=1$ under RKB.

### UKB

Because $\partial_xg_j=-2\zeta_jx\,g_j$, and likewise for $y$ and $z$, the UKB space contains $xg_j$, $yg_j$ and $zg_j$ with either spin. It therefore contains both terms of (15), and

$$
f_{\rm UKB}=1 . \tag{18}
$$

This result depends on the form of the vector potential. For a single Gaussian $g$ and $\mathbf A=h(r)(-y,x,0)$, the function $\boldsymbol\sigma\cdot\mathbf A\,\chi$ has the radial factor $h\,r\,g$, while every UKB function has the radial factor $r\,g$. For nonconstant $h$, UKB then loses part of the diamagnetic term, whereas (10) still holds for RMB.

## 7. Numerical illustration: a model s pair of Pb²⁺

As an assumed model of the innermost electron pair of Pb²⁺, take two independent electrons in the potential $V=-Z/r$ of an unscreened point nucleus with $Z$ = 82. The other electrons are omitted. The large basis is one normalized s Gaussian with either spin, for which

$$
\langle p^2\rangle=3\zeta,\qquad \langle r^2\rangle=\frac3{4\zeta},\qquad V_0\equiv\langle V\rangle=-2Z\sqrt{2\zeta/\pi}.
$$

In this section $\pi$ is the number. Minimizing the zero-field Pauli energy $\tfrac32\zeta+V_0$ fixes $\zeta=8Z^2/(9\pi)$, which is 1903 in atomic units.

In all three schemes every small function has the radial factor $re^{-\zeta r^2}$. The radial and angular integrals separate, so

$$
\mathsf W=V_1\mathsf M,\qquad V_1=-\tfrac43Z\sqrt{2\zeta/\pi}.
$$

The values are $V_0$ = −5708 hartree and $V_1$ = −3805 hartree.

The lower row of (6) can now be solved at finite $c$:

$$
b=\frac{2c^2}{E-V_1+2c^2}\,\mathsf M^{-1}\Pi^\dagger a .
$$

Conservation of $J_z$ makes $\mathsf T^{\rm eff}$ diagonal in spin. Its diagonal elements $t_\eta$ follow from (10), (11) and (13), and the upper row of (6) becomes

$$
(E-V_0)(E-V_1+2c^2)=2c^2t_\eta,\qquad
t_\eta=\frac{3\zeta}2+\frac{\eta B}2+\frac{fB^2}{16\zeta}. \tag{19}
$$

Here $f=2/3$ for RKB and $f=1$ for UKB and RMB. In this one-Gaussian model, UKB and RMB therefore have the same electronic energies at every $c$. The electronic root of (19) is

$$
E_\eta=\tfrac12(V_0+V_1)-c^2+\sqrt{\Delta^2+2c^2t_\eta},\qquad \Delta=c^2+\tfrac12(V_0-V_1).
$$

Put $\Omega=\sqrt{\Delta^2+3\zeta c^2}$. Expanding the square root in $B$ gives

$$
\sqrt{\Delta^2+2c^2t_\eta}=\Omega+\frac{\eta c^2B}{2\Omega}+\left(\frac{fc^2}{16\zeta\Omega}-\frac{c^4}{8\Omega^3}\right)B^2+O(B^3).
$$

The linear terms cancel in the sum over both spins, and

$$
\xi_{\rm pair}=-\frac{fc^2}{4\zeta\,\Omega}+\frac{c^4}{2\Omega^3}. \tag{20}
$$

As $c\to\infty$, $\Omega/c^2\to1$ and $\xi_{\rm pair}\to-f/(4\zeta)$, which is (14) with $\langle r^2\rangle=3/(4\zeta)$.

The table evaluates (20) at multiples of the physical speed of light, $c_0$ = 137.036 atomic units. The magnetizabilities are those of the model pair, in units of $e^2a_0^2/m_e$, where $a_0$ is the Bohr radius.

| $c/c_0$ | $\xi_{\rm pair}$, RKB | $\xi_{\rm pair}$, UKB and RMB | RKB / UKB |
|---|---|---|---|
| 1 | −5.967 × 10⁻⁵ | −9.957 × 10⁻⁵ | 0.5993 |
| 3 | −8.377 × 10⁻⁵ | −1.271 × 10⁻⁴ | 0.6592 |
| 10 | −8.725 × 10⁻⁵ | −1.310 × 10⁻⁴ | 0.6660 |
| $\infty$ | −8.760 × 10⁻⁵ | −1.314 × 10⁻⁴ | 0.6667 |

The UKB and RMB column tends to the Pauli value in the same large basis, and the RKB column tends to two thirds of it. By (20), the RKB magnetizability exceeds the other by $c^2/(12\zeta\Omega)$. This excess is 3.99 × 10⁻⁵ atomic units at the physical speed of light and tends to $1/(12\zeta)$ = 4.38 × 10⁻⁵ atomic units as $c\to\infty$, the contribution of the $p_{3/2}$ term of (15) that the RKB space lacks.